## Question

A potential barrier between two one-dimensional free-electron leads holds one level of energy $\varepsilon$. The electrons are spinless and at zero temperature. Each lead couples to the level with the same energy-independent amplitude $v$, so the level has total width $\Gamma=4\pi v^2$. The final chemical potentials are $\mu_{L,R}=\pm eV/2$, and $I$ is the magnitude of the current. A mean field shifts the level, with occupation $n$ and relaxation time $\tau\gg\hbar/\Gamma$:

$$\tau\dot\varepsilon=-F(\varepsilon),\qquad F=\varepsilon-\varepsilon_0+g\,n(\varepsilon).$$

In this limit $n$ takes its stationary value at each $\varepsilon$. The assumed model parameters are $\Gamma=$ 20 meV, $eV=$ 40 meV, $\varepsilon_0=$ 80 meV and $g=$ 200 meV.

Find the long-time current for

- **A**, partitioned: level decoupled and empty, $\varepsilon(0)=\varepsilon_0$;
- **B**, partition-free: coupled equilibrium at $\mu=0$, on the solution with the filled level.

## Attempt (wrong)

1. The leads are smooth continua and there is no bound state, so initial-state terms vanish.
2. This holds for mean-field electrons too, so A and B end at the same $\varepsilon$.
3. Solving $F=0$ from the filled solution gives $\varepsilon=$ −114 meV, hence $I=$ 12.1 nA for both starts.

## Symptom

The value $\varepsilon=$ 70.2 meV also solves $F=0$. It has $n=$ 0.049 instead of 0.97, and a different current.

## Faulty line

Line 2. The vanishing of initial-state terms at a given final Hamiltonian does not make that Hamiltonian the same for both starts.

## Mended derivation

**Fixed level.** With $G(E)=1/(E-\varepsilon+i\Gamma/2)$ and energy-normalised lead operators $c_{\alpha E}$,

$$d(t)=e^{-(i\varepsilon+\Gamma/2)t/\hbar}d(0)+v\sum_\alpha\int dE\,G(E)\left[e^{-iEt/\hbar}-e^{-(i\varepsilon+\Gamma/2)t/\hbar}\right]c_{\alpha E}(0).$$

Terms with $e^{-\Gamma t/2\hbar}$ die out. Let the initial lead correlations beyond the Fermi functions have an integrable kernel $C(E,E')$. They enter $n$ through

$$\iint dE\,dE'\,C\,G^*(E)G(E')\,e^{i(E-E')t/\hbar}\to0$$

by the Riemann-Lebesgue lemma. In the current, one factor $G$ is replaced by 1, with the same limit. What remains is

$$n=\frac12+\frac1{2\pi}\sum_\alpha\arctan\frac{2(\mu_\alpha-\varepsilon)}{\Gamma},$$

$$I=\frac{e\Gamma}{2h}\left[\arctan\frac{2(\mu_L-\varepsilon)}{\Gamma}-\arctan\frac{2(\mu_R-\varepsilon)}{\Gamma}\right].$$

**Moving level.** The slope is

$$F'=1-\frac{g}{\pi\Gamma}\sum_\alpha\frac1{1+4(\mu_\alpha-\varepsilon)^2/\Gamma^2}.$$

Both roots above lie outside the bias window and have $F'>0$. Further from the window $F'$ grows, so each root attracts every start on its outer side.

- A starts at $\varepsilon_0$, above the upper root, and falls to it: $I_A=$ 33.4 nA.
- B starts at −114.5 meV, below the lower root at −114.3 meV, and rises to it: $I_B=$ 12.1 nA.

**When the schemes agree.** If $0\le g<\pi\Gamma/2$, then $F'>0$ everywhere and $F$ has one root. Every start then reaches the same Landauer current, however the bias was switched on to its final constant value. Here $2g/(\pi\Gamma)=$ 6.37, so this condition fails.

## Size of the error

The attempt is right for B. For A it gives 12.1 nA instead of 33.4 nA, too low by 21.2 nA, or by a factor of 2.75.